\section*{Why Weak-Coupling Fröhlich Mobility Varies Inversely with Phonon Occupation}

\section{Form of the answer}

Mobility has the dimension of charge times time divided by mass. An electron of charge $-e$ and band mass $m$, coupled weakly to optical phonons of angular frequency $\omega$, has a scattering rate proportional to the dimensionless coupling $\alpha$, because the golden rule is of first order in the squared matrix element. The natural unit of rate is therefore $\alpha\omega$. An electron with energy below $\hbar\omega$ cannot emit a phonon. It can absorb one, at a rate proportional to the phonon occupation
\begin{equation}
N=\frac{1}{e^{1/\theta}-1},\qquad \theta=\frac{kT}{\hbar\omega}.
\end{equation}
If nearly all carriers lie below $\hbar\omega$, the mobility must have the form
\begin{equation}
\mu=\frac{e}{m\,\alpha\omega N}\,G(\theta).
\label{form}
\end{equation}
The inverse proportionality to $N$ holds at low temperature if $G(0)$ is finite and nonzero, which requires a finite absorption rate for a slow electron. The derivation below gives $G(0)=1/2$ and
\begin{equation}
\mu=\frac{e}{2\alpha\omega mN}\left[1+\frac{5\theta}{12}+O(\theta^2)\right].
\label{main}
\end{equation}

The roles of absorption and of the rapid emission that follows it must be kept apart. In the out-scattering approximation the law follows from absorption being the only exit open to a thermal electron; the subsequent emission does not enter that electron's rate. Rapid emission is needed for a different purpose: it helps to make the approximation agree with the full Boltzmann equation at leading order.

The model has one isotropic parabolic band, nondegenerate electrons, and dispersionless phonons in equilibrium. The limit $\alpha\to0$ is taken first, at fixed $\theta$; small $\theta$ is considered afterwards.

\section{Coupling and scattering rates}

Let $M_q$ be the matrix element for wavevector $\mathbf q$ in volume $V$. It is fixed by the static interaction of two equal charges. Displacing each phonon oscillator to its new equilibrium lowers the energy by $|M_q|^2|\rho_q|^2/\hbar\omega$, where $\rho_q=e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}$. The cross terms give an interaction with Fourier coefficient $-2|M_q|^2/\hbar\omega$. This must convert the Coulomb interaction screened by the high-frequency permittivity $\varepsilon_\infty$ into that screened by the static permittivity $\varepsilon_s$:
\begin{equation}
-\frac{2|M_q|^2}{\hbar\omega}
=\frac{e^2}{\varepsilon_0Vq^2}\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_\infty}\right).
\end{equation}
With $\kappa=1/\varepsilon_\infty-1/\varepsilon_s$,
\begin{equation}
V|M_q|^2=\frac{e^2\hbar\omega\kappa}{2\varepsilon_0q^2},\qquad
\alpha=\frac{e^2\kappa}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}}.
\label{alpha}
\end{equation}

Write $x=E/\hbar\omega$ and $K=\sqrt{2m\omega/\hbar}$, so that $k=K\sqrt x$. Absorption leads to $k'=K\sqrt{x+1}$. In the sum over final states the energy delta function gives $\int k'^2dk'\,\delta(\cdots)=mk'/\hbar^2$, and the azimuthal integral gives $2\pi$. With $c$ the cosine of the scattering angle,
\begin{align}
\Gamma_a&=\frac{2\pi N}{\hbar}\,\frac{2\pi}{(2\pi)^3}\,\frac{mk'}{\hbar^2}\,
\frac{e^2\hbar\omega\kappa}{2\varepsilon_0}
\int_{-1}^{1}\frac{dc}{k^2+k'^2-2kk'c}\\
&=N\,\frac{e^2\omega\kappa}{4\pi\varepsilon_0}\,\frac{m}{\hbar^2k}\,
\ln\frac{k'+k}{k'-k}.
\end{align}
The second line uses the value $(kk')^{-1}\ln[(k'+k)/(k'-k)]$ of the angular integral. Equation~\eqref{alpha} gives $e^2\kappa/4\pi\varepsilon_0=\alpha\hbar\sqrt{2\hbar\omega/m}$, so the factor before the logarithm is $\alpha\omega NK/k=\alpha\omega N/\sqrt x$. Since $(k'+k)(k'-k)=K^2$, the logarithm is $2\ln(\sqrt{x+1}+\sqrt x)=2\operatorname{arcsinh}\sqrt x$. Hence
\begin{equation}
\Gamma_a=2\alpha\omega N\,\frac{\operatorname{arcsinh}\sqrt x}{\sqrt x}.
\label{abs}
\end{equation}
For emission, replace $N$ by $N+1$ and $k'$ by $K\sqrt{x-1}$; since now $k>k'$, the denominator in the logarithm becomes $k-k'$. The same steps give
\begin{equation}
\Gamma_e=2\alpha\omega(N+1)\,\frac{\operatorname{arccosh}\sqrt x}{\sqrt x}\quad(x>1),
\qquad \Gamma_e=0\quad(x\le1).
\label{em}
\end{equation}
As $x\to0$, $\Gamma_a\to2\alpha\omega N$. The rate is finite because the absorbed phonon must have $q\approx K$, away from the singularity of $1/q^2$.

These formulas were tested against a direct integral over phonon wavevectors, with the energy delta function replaced by a Gaussian of width $0.01\,\hbar\omega$. With the GaN parameters below, the integral gives $\Gamma_a/N=1.2294\times10^{14}\ \mathrm{s^{-1}}$ at $x=0.20$; the formula gives $1.2293\times10^{14}\ \mathrm{s^{-1}}$.

\section{Out-scattering mobility}

In a weak field $\mathbf F$ the distribution is $f_0+f_1$. The out-scattering approximation omits electrons scattered into a state and keeps $-f_1/\tau$, with $1/\tau=\Gamma_a+\Gamma_e$. The force is $-e\mathbf F$ and $\nabla_kf_0=\hbar\mathbf v f_0'$, the prime denoting $d/dE$, so
\begin{equation}
-e\mathbf F\cdot\mathbf v f_0'=-\frac{f_1}{\tau},\qquad
f_1=e\tau\,\mathbf F\cdot\mathbf v f_0'.
\end{equation}
The current is the sum of $-e\mathbf v f_1$. For a Maxwell distribution $f_0'=-f_0/kT$, and isotropy replaces $v_iv_j$ by $v^2\delta_{ij}/3$. Therefore
\begin{equation}
\mu=\frac{e}{3kT}\langle v^2\tau\rangle
=\frac em\frac{\langle E\tau\rangle}{\langle E\rangle}
=\frac{4e}{3\sqrt\pi\,m}\int_0^\infty y^{3/2}e^{-y}\,\tau(y\theta)\,dy,
\label{serta}
\end{equation}
where $y=E/kT$, $\langle E\rangle=3kT/2$, and $\tau$ is evaluated at $x=y\theta$.

Below $x=1$ only equation~\eqref{abs} contributes. From $\operatorname{arcsinh}u=u-u^3/6+3u^5/40-\cdots$,
\begin{equation}
\frac{\sqrt x}{\operatorname{arcsinh}\sqrt x}
=1+\frac x6-\frac{17x^2}{360}+\cdots .
\end{equation}
The normalized weight $y^{3/2}e^{-y}$ has moments $\overline y=5/2$ and $\overline{y^2}=(5/2)(7/2)=35/4$. Thus
\begin{equation}
\frac{2\alpha\omega mN\mu}{e}
=1+\frac{5\theta}{12}-\frac{119\theta^2}{288}+O(\theta^3).
\label{series}
\end{equation}
Carriers above $\hbar\omega$ alter this by an amount of order $\theta^{-3/2}e^{-1/\theta}$, which is smaller than any power of $\theta$. Equation~\eqref{main} follows. Numerical evaluation of equation~\eqref{serta}, extrapolated to $\theta=0$, gives $0.4160$ for the first coefficient, against $5/12=0.4167$.

The local power law can also be found. The logarithm of equation~\eqref{series} is $5\theta/12-\theta^2/2+\cdots$, and $d\ln N/d\theta=(N+1)/\theta^2$. At fixed $m$, $\alpha$ and $\omega$,
\begin{equation}
\frac{d\ln\mu}{d\ln N}
=-1+\frac{\theta^2}{N+1}\left(\frac5{12}-\theta+\cdots\right).
\end{equation}
The exponent approaches $-1$ quadratically in $\theta$, although the prefactor approaches its limit linearly.

To implement equation~\eqref{serta}, set the ratio in equation~\eqref{abs} to one at $x=0$ and split the integral at $x=1$. Above the split use $x=1+s^2$: the emission rate then starts linearly in $s$ and its square-root onset is removed.

\section{What rapid emission does}

The full Boltzmann equation includes in-scattering. Let $W(\mathbf k\to\mathbf k')$ be the transition rate, $\Gamma$ the total rate out of $\mathbf k$, and $\boldsymbol\Lambda(\mathbf k)$ the mean total displacement of an electron starting in $\mathbf k$. The first flight contributes $\mathbf v/\Gamma$, and the later path starts from the scattered state, so
\begin{equation}
\Gamma\boldsymbol\Lambda(\mathbf k)=\mathbf v(\mathbf k)
+\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\boldsymbol\Lambda(\mathbf k').
\label{path}
\end{equation}
To connect this with transport, insert $f_1=e\mathbf F\cdot\boldsymbol\Lambda f_0'$ in the full linearized equation. Detailed balance, $W(\mathbf k'\to\mathbf k)f_0(\mathbf k')=W(\mathbf k\to\mathbf k')f_0(\mathbf k)$, together with $f_0'\propto f_0$, turns it into equation~\eqref{path}. The mobility is therefore $e\langle\mathbf v\cdot\boldsymbol\Lambda\rangle/3kT$.

Because the phonons have no dispersion, an electron at $x<1$ goes to $x+1$ and emission returns it to $x$. Let $v_0,\lambda_0$ and $v_1,\lambda_1$ be the speeds in these two states and the mean total displacements from them, each measured along the electron's velocity in that state, $A$ the absorption rate from the lower state and $B$ the emission rate from the upper. Neglecting a second absorption before emission,
\begin{align}
\lambda_0&=\frac{v_0}{A}+\bar c\,\lambda_1,&
\lambda_1&=\frac{v_1}{B}+\bar c\,\lambda_0,\\
\lambda_0&=\frac{v_0/A+\bar c\,v_1/B}{1-\bar c^2}.&&
\label{two}
\end{align}
The same mean cosine $\bar c$ applies to both events, since the angular weight $1/q^2$ depends on the same two wavenumbers. For $k\ll k'$ this weight is proportional to $1+2(k/k')c$, and the average of $c^2$ over directions is $1/3$. Hence $\bar c\simeq2k/3k'\simeq\tfrac23\sqrt x$.

Two conditions make $\lambda_0\simeq v_0/A$. First, the excited flight must add little. Its contribution relative to $v_0/A$ is
\begin{equation}
\bar c\,\frac{v_1}{v_0}\frac AB\simeq\frac23\frac AB
\simeq\frac{2N}{3\sqrt x},
\label{dwell}
\end{equation}
where $B\simeq2\alpha\omega\sqrt x$ just above threshold. This is exponentially small at thermal energies; the exceptional region $x\lesssim N^2$ has negligible weight. Here the rapidity of emission matters. Second, an absorption--emission pair must erase the direction of motion. The surviving fraction is $\bar c^2\simeq4x/9$. It is small because the electron is slow compared with $\hbar K/m$, not because emission is fast.

The pair memory does change the first correction. Multiplying $1+x/6$ by $1+4x/9$ gives $1+11x/18$ to first order, and its average gives
\begin{equation}
\mu_{\rm full}=\frac{e}{2\alpha\omega mN}
\left[1+\frac{55\theta}{36}+O(\theta^2)\right].
\end{equation}
A numerical solution of equation~\eqref{path} on twelve energy levels separated by $\hbar\omega$ gives an extrapolated coefficient $1.5258$, against $55/36=1.5278$. The leading law is common to both treatments; the first correction is not.

\section{Worked example: bulk GaN}

Rough typical parameters are $m=0.20\,m_0$ ($m_0$ the free-electron mass), $\hbar\omega=92$ meV, $\varepsilon_\infty=5.3$ and $\varepsilon_s=9.5$. They give $\alpha=0.454$ and $2\alpha\omega=1.268\times10^{14}\ \mathrm{s^{-1}}$, hence $e/(2\alpha\omega m)=69.34\ \mathrm{cm^2/Vs}$. At 150 K, $\theta=0.1405$ and $N=8.115\times10^{-4}$, so
\begin{equation}
\mu_{\rm leading}=\frac{69.34}{8.115\times10^{-4}}
=8.545\times10^4\ \mathrm{cm^2/Vs}.
\end{equation}
The complete out-scattering integral gives $8.852\times10^4$ and the full Boltzmann equation $1.003\times10^5\ \mathrm{cm^2/Vs}$. These are 3.6\% and 17\% above the leading value. Wurtzite GaN is anisotropic and quoted permittivities vary: $(\varepsilon_\infty,\varepsilon_s)=(5.35,\,8.9)$ gives $\alpha=0.405$ and $(5.3,\,10.4)$ gives $\alpha=0.503$, which shift all these mobilities by $+12$\% and $-10$\%.

Between 100 and 200 K, $N$ rises by a factor 209 and the out-scattering mobility falls by a factor 216. At 300 K, where $\theta=0.281$, that mobility is 2043 against a leading value of 2366 $\mathrm{cm^2/Vs}$. It lies below, although the first correction is positive. The cause is the population above $\hbar\omega$, which emits quickly. With $X=1/\theta$, integration by parts gives its share of the weight in equation~\eqref{serta}:
\begin{equation}
\operatorname{erfc}\sqrt X+\frac{2}{\sqrt\pi}e^{-X}\sqrt X\left(1+\frac{2X}{3}\right).
\end{equation}
The second term alone is 0.20 at 300 K. The series~\eqref{series} gives 1.08 through second order; subtracting 0.20, which counts each carrier above $\hbar\omega$ at the leading value and neglects what it still contributes, leaves a rough estimate of 0.88, against the computed ratio 0.86. Room temperature is thus outside the asymptotic regime. The drop below the leading value belongs to the out-scattering approximation: the full Boltzmann value at 300 K, 2582 $\mathrm{cm^2/Vs}$, lies 9\% above it.

The role of emission can be isolated at 150 K. An electron of energy $1.5kT$ waits 10.04 ps for absorption and 0.0195 ps for the following emission. Slowing all emission tenfold, with absorption and the thermal distribution fixed, changes the out-scattering mobility by 0.042\%; speeding it tenfold changes it by $-0.0045$\%. The $1/N$ law in this approximation therefore does not rest on the emission speed. In equation~\eqref{path}, however, slowing emission a hundredfold lengthens the mean displacement by 11\%. Equation~\eqref{dwell}, with the computed $\bar c=0.28$, predicts about 13\% without further absorption from the excited state. Such altered rates violate detailed balance, so this longer path is not an equilibrium mobility.

\section{Real material and limits of use}

Other scatterers matter greatly in cold GaN. For an elastic process with squared matrix element $w(q)/V$, in-scattering replaces the total rate by a momentum rate:
\begin{equation}
\Gamma_m=\frac{mk}{2\pi\hbar^3}\int_{-1}^{1}(1-c)\,w(q)\,dc,
\qquad q^2=2k^2(1-c).
\end{equation}
Equipartition gives acoustic displacements $\langle|u_q|^2\rangle=kT/(Vc_\ell q^2)$, with $c_\ell$ the elastic constant. A deformation potential $D$ then gives $w=D^2kT/c_\ell$, and piezoelectric coupling $K_p^2$ gives $w=e^2K_p^2kT/(\varepsilon q^2)$, where $\varepsilon=\varepsilon_s\varepsilon_0$. Ions of density $n$ give $w=n[e^2/\varepsilon(q^2+q_D^2)]^2$, with $q_D^2=ne^2/\varepsilon kT$.

Take the rough values $D=8.5$ eV, $c_\ell=380$ GPa, $K_p^2=0.020$ and $n=10^{16}\ \mathrm{cm^{-3}}$, with equally many electrons. At 150 K the separate mobilities are $5.1\times10^4$ (acoustic), $1.1\times10^4$ (piezoelectric) and $2.2\times10^4\ \mathrm{cm^2/Vs}$ (ions). Adding these rates to the optical out-scattering rate at each energy gives 5210 $\mathrm{cm^2/Vs}$, 17 times below the optical-phonon value. At 300 K the combined value is 1249 $\mathrm{cm^2/Vs}$, a reduction by a factor 1.6. These sums omit optical in-scattering; including it through equation~\eqref{path} raises them to about 5270 at 150 K and about 1475 $\mathrm{cm^2/Vs}$ at 300 K. Good bulk GaN has a room-temperature mobility of roughly 1000 $\mathrm{cm^2/Vs}$. The $1/N$ law thus describes one component of the resistance and should not be fitted to the total mobility at 150 K. The ion rate uses the Born approximation, which is only marginal here: at energy $3kT$ the electron wavenumber times the effective Bohr radius, 2.5 nm, is about 1.1. The ion mobility is therefore a rough estimate. Dislocations, compensating charge and neutral donors are left out; with a hydrogenic binding energy of 30 meV about a fifth of the donors are neutral at 150 K, but their scattering is weak compared with the channels above.

Weak coupling is the more basic limitation. At 150 K the excited state has an emission width of 33.7 meV, while $kT=12.9$ meV. The width thus exceeds the energy of that state above the emission threshold, so the state is not sharp and the picture of two independent events behind equation~\eqref{two} and the coefficient $55/36$ is not assured. The absorption rate itself is much less sensitive, because it integrates the final state over a density that is smooth on the scale $\hbar\omega$: replacing the energy delta function by a Lorentzian of this width lowers $\Gamma_a$ by about 1\%. The leading law instead has corrections of relative order $\alpha$, of which the polaron mass increase $\alpha/6=7.6$\% is one example, and $\alpha=0.45$ is not very small. The resulting error in $\mu$ is not calculated, and the four-digit values above are numerical results of the model, not predictions of that accuracy.

Smaller effects can be sized. The electron density is 1.3\% of the effective density of states, so Maxwell statistics suffice. The plasma energy, 3.6 meV, is far below $\hbar\omega$. Since $\alpha\propto m^{1/2}$, $\mu\propto m^{-3/2}$ at fixed $\omega$ and permittivities, and a 10\% heavier mass lowers it by 13\%.

The field must also be weak. Equating the momentum gained between absorptions, $eFt_a$ with $t_a=10.04$ ps, to $\sqrt{2mkT}$ gives 0.17 kV/cm at 150 K. This is an upper scale for the model with optical phonons alone, not a guaranteed linear range; the other scatterers above shorten the momentum relaxation time and change the scale in a real crystal. In the model, dispersionless phonons change energy only in steps of $\hbar\omega$ and cannot thermalize carriers within one step. Other processes must maintain the Maxwell distribution assumed here. GaN power devices in their blocking state can reach fields of order MV/cm, where this low-field mobility does not apply. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
GaN rough: mass 0.20 m0, phonon 92 meV
permittivities: high 5.3, static 9.5
Frohlich alpha 0.454
omega 1.398e+14 1/s; 2 alpha omega 1.268e+14 1/s
mobility unit e/(2 alpha omega m) 69.34 cm2/Vs
absorption/N at E=0.20 phonon: integral 1.2294e+14 1/s
  formula 1.2293e+14 1/s
emission/(N+1) at E=1.44 phonon: integral 6.5772e+13 1/s
  formula 6.5773e+13 1/s
theta coefficient, out-scattering 0.4160; 5/12=0.4167
theta coefficient, full Boltzmann 1.5258; 55/36=1.5278
(1+slope)/theta^2 at theta=0.02: 0.3979
T(K) theta N; mobility leading, out-scattering, full (cm2/Vs)
100 0.0937 2.309e-05; 3.003e+06, 3.109e+06, 3.399e+06
150 0.1405 8.115e-04; 8.545e+04, 8.852e+04, 1.003e+05
200 0.1873 4.828e-03; 1.436e+04, 1.438e+04, 1.684e+04
300 0.2810 2.931e-02; 2366, 2043, 2582
450 0.4215 1.028e-01; 674.3, 459.2, 658.3
At 150 K: kT 12.93 meV
start energy 1.5 kT = 0.2107 phonon energies
time to absorption 10.040 ps
time to following emission 0.01951 ps
mean cosine per event 0.2817; per pair 0.0794
out-scattering mobility change, emission x0.1: 0.0417 %
out-scattering mobility change, emission x10: -0.0045 %
displacement ratio, emission x0.01: 1.1128
displacement ratio, emission x10: 0.99892
rough inputs: deformation 8.5 eV, elastic 380 GPa
piezo K^2 0.020; electrons=ions 1.0e+16 cm^-3
150 K mobility, acoustic: 5.081e+04 cm2/Vs
150 K mobility, piezoelectric: 1.103e+04 cm2/Vs
150 K mobility, impurity: 2.249e+04 cm2/Vs
150 K mobility, combined with LO: 5210 cm2/Vs
300 K mobility, acoustic: 1.797e+04 cm2/Vs
300 K mobility, piezoelectric: 7798 cm2/Vs
300 K mobility, impurity: 5.058e+04 cm2/Vs
300 K mobility, combined with LO: 1249 cm2/Vs
degeneracy n/Nc at 150 K: 0.0126
plasma energy 3.61 meV
gap 3.4 eV; nonparabolic rate change 2.6 %
polaron mass increase alpha/6: 7.6 %
mobility change for 10 % heavier mass: -13.3 %
excited-state broadening hbar/t_em 33.7 meV
field for thermal momentum gain 0.171 kV/cm
\end{verbatim}
